# Harmonic polynomials and the harmonic projection formula

## Conventions and claims

I work in three-dimensional Euclidean space, with $\mathbf r=(x,y,z)$, $r^2=x^2+y^2+z^2$, $\Delta=\nabla^2$ and $\mathbf L=-i\hbar\,\mathbf r\times\nabla$. I write $\mathcal P_l$ for the homogeneous polynomials of degree $l$ with complex coefficients, and set $\mathcal P_l=\{0\}$ for $l<0$. The harmonic polynomials, those with $\Delta H=0$, form the subspace $\mathcal H_l$. Double factorials obey $0!!=(-1)!!=1$ and $(2k)!!=2^k k!$.

I want to prove three statements. The first is the splitting

$$\mathcal P_l=\mathcal H_l\oplus r^2\mathcal P_{l-2}. \tag{1}$$

The second is that the harmonic part of $P\in\mathcal P_l$ in this splitting is

$$\Pi P=\sum_{k=0}^{K}(-1)^k\frac{(2l-2k-1)!!}{(2l-1)!!\,(2k)!!}\,r^{2k}\Delta^kP,\qquad K=\lfloor l/2\rfloor. \tag{2}$$

The third is

$$\mathbf L^2H=\hbar^2\,l(l+1)\,H\qquad\text{for }H\in\mathcal H_l. \tag{3}$$

Applying (1) repeatedly to the remainder gives a unique expansion

$$P=H_l+r^2H_{l-2}+r^4H_{l-4}+\dots,\qquad H_j\in\mathcal H_j.$$

Counting monomials gives $\dim\mathcal P_l=(l+1)(l+2)/2$, so (1) also implies

$$\dim\mathcal H_l=\frac{(l+1)(l+2)}{2}-\frac{l(l-1)}{2}=2l+1.$$

Each route therefore has to establish (1), (2) and (3).

## Route A: the product rule and a recursion

### The working identity

For $Q\in\mathcal P_m$, Euler's theorem on homogeneous functions gives $\mathbf r\cdot\nabla Q=mQ$. Direct differentiation gives $\nabla r^{2k}=2k\,r^{2k-2}\,\mathbf r$ and, with $\nabla\cdot\mathbf r=3$, $\Delta r^{2k}=2k(2k+1)\,r^{2k-2}$. The cross term in the Laplacian of the product $r^{2k}Q$ is then $4km\,r^{2k-2}Q$, and

$$\Delta\!\left(r^{2k}Q\right)=r^{2k}\Delta Q+2k(2k+2m+1)\,r^{2k-2}Q. \tag{4}$$

### Existence and the coefficients

I look for a harmonic polynomial that differs from $P$ by a multiple of $r^2$, and try

$$H=\sum_{k=0}^{K}c_k\,r^{2k}\Delta^kP,\qquad c_0=1.$$

The polynomial $\Delta^kP$ has degree $m=l-2k$, so the numerical factor in (4) becomes $2k(2l-2k+1)$. Since $\Delta^{K+1}P=0$, collecting terms gives

$$\Delta H=\sum_{k=1}^{K}\big[c_{k-1}+2k(2l-2k+1)\,c_k\big]\,r^{2k-2}\Delta^kP.$$

The factor $2k(2l-2k+1)$ is positive for $1\le k\le K$, so I can make every bracket vanish by choosing

$$c_k=-\frac{c_{k-1}}{2k(2l-2k+1)}.$$

The factors $2k$ accumulate to $(2k)!!$, and the odd factors accumulate to

$$(2l-1)(2l-3)\cdots(2l-2k+1)=\frac{(2l-1)!!}{(2l-2k-1)!!}.$$

Thus $c_k$ is the coefficient in (2). Every term with $k\ge1$ contains $r^2$, so $P-H\in r^2\mathcal P_{l-2}$, and the two subspaces in (1) span $\mathcal P_l$.

### Uniqueness

Suppose a nonzero harmonic polynomial were divisible by $r^2$. I extract the highest possible power and write it as $r^{2j}Q$, with $j\ge1$ and $Q\in\mathcal P_m$ not divisible by $r^2$. Setting (4) to zero and dividing by $r^{2j-2}$ gives

$$2j(2j+2m+1)\,Q=-r^2\Delta Q.$$

The factor on the left is positive, so $Q$ is divisible by $r^2$, a contradiction. The sum in (1) is therefore direct, and the $H$ that I constructed is $\Pi P$. This proves (1) and (2).

### The eigenvalue

Let $D=\mathbf r\cdot\nabla$, and sum over repeated Cartesian indices. Contracting the two Levi-Civita symbols in the square of the cross product gives

$$(\mathbf r\times\nabla)^2=x_i\partial_j\,x_i\partial_j-x_i\partial_j\,x_j\partial_i.$$

With $\partial_jx_i=x_i\partial_j+\delta_{ij}$, the first term is $r^2\Delta+D$. The second is $3D+x_ix_j\partial_i\partial_j=D^2+2D$. Hence

$$\mathbf L^2=\hbar^2\left[D(D+1)-r^2\Delta\right].$$

On $\mathcal H_l$ I have $D=l$ and $\Delta=0$, which proves (3).

## Route B: an inner product and derivatives of the Coulomb potential

### The splitting as an orthogonal decomposition

Let $P(\nabla)$ be the operator obtained by replacing each $x_i$ in $P$ by $\partial_i$. I define

$$\langle P,Q\rangle=\big[\bar P(\nabla)\,Q\big]_{\mathbf r=0},$$

where the bar conjugates the coefficients. Distinct monomials are orthogonal, and $x^\alpha y^\beta z^\gamma$ has squared norm $\alpha!\,\beta!\,\gamma!$, so this is a positive-definite inner product. On monomials I read off that multiplication by $x_i$ and the derivative $\partial_i$ are adjoint to each other. Consequently $r^2$ and $\Delta$ are adjoint, which, written without the conjugation, reads

$$\big[P(\nabla)\,r^2Q\big]_{0}=\big[(\Delta P)(\nabla)\,Q\big]_{0}. \tag{5}$$

A polynomial $P\in\mathcal P_l$ is orthogonal to all of $r^2\mathcal P_{l-2}$ precisely when $\Delta P$ is orthogonal to all of $\mathcal P_{l-2}$, that is, when $\Delta P=0$. So $\mathcal H_l$ is the orthogonal complement of $r^2\mathcal P_{l-2}$ in a finite-dimensional space. This proves (1).

### Derivatives of a Gaussian

For $s>0$ I move the derivatives onto a shift vector $\mathbf a$:

$$P(\nabla)\,e^{-sr^2}=e^{-sr^2}\Big[P(\nabla_{\mathbf a})\,e^{-sa^2}e^{-2s\,\mathbf a\cdot\mathbf r}\Big]_{\mathbf a=0}.$$

Equation (5) holds for a power series $Q$ as well, because a finite number of its terms contribute at the origin. I expand $e^{-sa^2}$ and use (5) to trade each factor $a^2$ for a Laplacian acting on $P$. For any polynomial $Q$ and constant vector $\mathbf b$ I have $[Q(\nabla_{\mathbf a})e^{\mathbf a\cdot\mathbf b}]_0=Q(\mathbf b)$, so the bracket equals

$$\sum_{k=0}^{K}\frac{(-s)^k}{k!}\,(\Delta^kP)(-2s\,\mathbf r).$$

Homogeneity lets me pull out $(-2s)^{l-2k}$, with the result

$$P(\nabla)\,e^{-sr^2}=(-1)^l\,e^{-sr^2}\sum_{k=0}^{K}\frac{(-1)^k\,2^{\,l-2k}\,s^{\,l-k}}{k!}\,\Delta^kP. \tag{6}$$

### From the Gaussian to $1/r$

For $r>0$ and integer $n\ge0$, Euler's gamma integral gives

$$\frac{1}{\sqrt\pi}\int_0^\infty s^{\,n-1/2}e^{-sr^2}\,ds=\frac{(2n-1)!!}{2^n\,r^{2n+1}}.$$

The case $n=0$ represents $1/r$ as a superposition of Gaussians. On a compact set with $r\ge r_0>0$, each spatial derivative of its integrand is bounded by $s^{-1/2}e^{-sr_0^2}$ times a polynomial in $s$. This bound is integrable, so I may differentiate under the integral. Inserting (6) and integrating each term with $n=l-k$, I find that the powers of two combine with $k!$ into $1/(2^kk!)$:

$$\frac{(-1)^l\,r^{2l+1}}{(2l-1)!!}\,P(\nabla)\frac1r=\sum_{k=0}^{K}(-1)^k\frac{(2l-2k-1)!!}{(2l-1)!!\,(2k)!!}\,r^{2k}\Delta^kP. \tag{7}$$

It remains to identify this polynomial as $\Pi P$. The function $u=P(\nabla)(1/r)$ is harmonic for $r>0$, because $1/r$ is harmonic there and derivatives commute. It is homogeneous of degree $-l-1$. Kelvin's theorem states that if $u$ is harmonic in three-dimensional space without the origin, so is $r^{-1}u(\mathbf r/r^2)$. By homogeneity this transform equals $r^{2l+1}u$.

The polynomial (7) is therefore harmonic for $r>0$, and by continuity at the origin too. Its $k=0$ term is $P$ and its other terms lie in $r^2\mathcal P_{l-2}$. By (1) it is $\Pi P$, which proves (2).

### The eigenvalue from a ladder

Since $x_i$ and $\partial_i$ are adjoint, the components of $\mathbf L$ are Hermitian in my inner product. They commute with $\Delta$ and preserve the degree, so they act within $\mathcal H_l$. With $L_\pm=L_x\pm iL_y$,

$$L_+=\hbar\left[z(\partial_x+i\partial_y)-(x+iy)\,\partial_z\right].$$

The polynomial $w=(x+iy)^l$ is harmonic and obeys $L_zw=l\hbar\,w$ and $L_+w=0$. The angular momentum commutation relations give $\mathbf L^2=L_-L_++L_z^2+\hbar L_z$, so $\mathbf L^2w=\hbar^2l(l+1)\,w$.

By the ladder theorem for Hermitian angular momentum operators, $w,L_-w,\dots,L_-^{2l}w$ are nonzero, share this eigenvalue, and have distinct eigenvalues of $L_z$. They are thus $2l+1$ independent elements of $\mathcal H_l$, whose dimension is $2l+1$ by (1). They span it, which proves (3).

## What each route assumes

**Both routes** take $P$ to be a homogeneous polynomial, use the Euclidean Laplacian in three dimensions, and take $\mathbf L$ to be the orbital operator defined above. For an inhomogeneous polynomial I apply (2) to each degree separately.

**Route A** uses the product rule, Euler's theorem and the fact that the integer factors in (4) do not vanish for $k\ge1$. It needs no inner product and no integral. The trial form of $H$ is a guess, which the uniqueness argument justifies. The dimension enters through $\nabla\cdot\mathbf r$: in $N$ dimensions $\Delta r^{2k}=2k(2k+N-2)\,r^{2k-2}$, and the same steps give the recursion

$$c_k=-\frac{c_{k-1}}{2k(2l-2k+N-2)}.$$

**Route B** uses a positive-definite inner product, the harmonicity of $1/r$ away from the origin, differentiation under an integral, Kelvin's theorem and the ladder theorem. It needs no trial form and no recursion for the coefficients. Three dimensions enter through the potential $1/r$, Kelvin's transform and the three-component algebra of $\mathbf L$. It yields two further results: $\Pi$ is an orthogonal projection in that inner product, and $P(\nabla)(1/r)$ depends on $P$ through $\Pi P$ alone.

## The hexadecapole part of $x^4+y^4+z^4$ and a model of SF₆

For $P=x^4+y^4+z^4$ I have $\Delta P=12r^2$ and $\Delta^2P=72$. Route A gives $c_1=-1/14$ and $c_2=1/280$, so the hexadecapole ($l=4$) part is

$$H_4=P-\tfrac67r^4+\tfrac{9}{35}r^4=x^4+y^4+z^4-\tfrac35r^4.$$

For Route B I differentiate directly:

$$\partial_x^4\frac1r=\frac{105x^4-90x^2r^2+9r^4}{r^9}.$$

Adding the $y$ and $z$ terms gives $105\,(P-\tfrac35r^4)/r^9$, and (7) with $7!!=105$ returns the same $H_4$. The full expansion is $P=H_4+\tfrac35r^4$, with no $l=2$ part, and $\mathbf L^2H_4=20\hbar^2H_4$. Regrouping as

$$H_4=\tfrac1{20}\left(35z^4-30z^2r^2+3r^4\right)+\tfrac18\left[(x+iy)^4+(x-iy)^4\right]$$

shows that it contains the $L_z$ eigenvalues $0$ and $\pm4\hbar$.

As a model of SF₆ I assume a regular octahedron of point charges in vacuum: a charge $q$ at distance $d$ on each of the six half-axes, and $-6q$ at the origin. For charges $q_i$ at $\mathbf r_i$ I define $M_l(\mathbf r)=\sum_iq_i(\mathbf r_i\cdot\mathbf r)^l$. For $r>d$, the Taylor expansion of Coulomb's law in SI units, combined with (7), gives the potential

$$\Phi=\frac1{4\pi\varepsilon_0}\sum_{l=0}^\infty\frac{(-1)^l}{l!}\,M_l(\nabla)\frac1r=\frac1{4\pi\varepsilon_0}\sum_{l=0}^\infty\frac{(2l-1)!!}{l!}\,\frac{\Pi M_l}{r^{2l+1}}.$$

Neutrality removes $l=0$, and inversion symmetry removes the odd $l$. The polynomial $M_2=2qd^2r^2$ has zero harmonic part. The first surviving term comes from $M_4=2qd^4(x^4+y^4+z^4)$:

$$\Phi_4=\frac{35}{4}\,\frac{qd^4}{4\pi\varepsilon_0}\,\frac{H_4}{r^9}=\frac52\,\frac{\Theta}{4\pi\varepsilon_0}\,\frac{H_4}{r^9}.$$

Here I define the hexadecapole moment as

$$\Theta=\tfrac18\sum_iq_i\left(35z_i^4-30z_i^2r_i^2+3r_i^4\right)=\tfrac72\,qd^4.$$

I take an assumed distance $d$ of 0.15 nm and an assumed charge $q$ of −0.4 $e$, with $e$ the elementary charge. The model then has a moment $\Theta$ of −7.09 $e\,$Å⁴. At a distance $r$ of 1 nm I compare $\Phi_4$ with the direct Coulomb sum over the model's seven charges:

| Direction | $H_4/r^4$ | $\Phi_4$ (mV) | Coulomb sum (mV) |
|---|---|---|---|
| Along a bond, $(0,0,1)$ | $2/5$ | −1.021 | −1.026 |
| Through a face centre, $(1,1,1)$ | $-4/15$ | 0.6804 | 0.6715 |

The differences between the last two columns are the terms with $l\ge6$. In both directions they amount to less than 2 percent of the model's potential at this distance.